Why a bubbler can sit far above its reactor's pressure

**Question.** A carrier gas bubbles through a liquid precursor, picks up vapour and travels through a long, narrow, heated line into a deposition reactor. The pump holds the reactor near 1 Torr. Why can the pressure above the liquid be many times larger, and what sets its value?

**What the line demands**

A flow controller upstream fixes the amount of carrier gas entering the bubbler per second. In the steady state the same amount must leave through the line. The gas rubs against the wall, so a pressure difference is needed to keep it moving. If the bubbler pressure is too low, less gas leaves than enters, gas accumulates above the liquid, and the pressure rises until the two flows agree.

This resistance is the reason for a pressure difference. Its size depends on the flow, the viscosity, the temperature and the dimensions of the line, and also on the compressibility of the gas. Near the reactor the gas is thin, so a given number of moles per second must move fast, and friction is strong. Further upstream the gas is denser and slower, and the same flow needs a smaller pressure gradient. Going from reactor to bubbler, the pressure therefore climbs steeply at first and then more gently.

To make this quantitative, take a straight round line of inner radius R and length L at uniform temperature T. Let x run from the bubbler end, x = 0, to the reactor end, x = L. The pressures there are p₁ and p₂. Here p₁ is the pressure in the gas space above the liquid; the extra pressure at the submerged end of the dip tube, due to the liquid column, is not included. The flow is steady and laminar, the gas is ideal, and its mean free path is much shorter than R. Inertia is neglected at first.

**Friction in a short piece of line**

Consider a coaxial gas cylinder of radius r and length dx. The pressures on its end faces give a net forward force −πr²(dp/dx)dx, which is positive because p falls along the line. The slower gas outside exerts the viscous force 2πr dx μ(dv/dr), where v(r) is the axial speed and μ the viscosity. This force is negative because v falls towards the wall. Without inertia the two forces add to zero:

−πr² dp/dx + 2πrμ dv/dr = 0

dv/dr = (r/2μ) dp/dx.

At the wall the gas is at rest, v(R) = 0. Integration from r to R gives

v(r) = −(1/4μ)(dp/dx)(R² − r²).

The mean speed u is the average over the cross-section:

u = (1/πR²) ∫₀ᴿ v(r) 2πr dr
= −(1/2μR²)(dp/dx)(R⁴/2 − R⁴/4)
= −(R²/8μ) dp/dx.

This relation holds locally. It does not require the density to be the same along the whole line, provided that the density changes little over a distance of order R.

**Where the squares come from**

An ideal gas contains p/(R_gT) moles per unit volume, where R_g is the gas constant. The molar flow n is this concentration times the volume passing per second:

n = πR²u p/(R_gT), so u = nR_gT/(πR²p).

In the steady state n is the same at every x. Equating the two expressions for u gives

−(R²/8μ) dp/dx = nR_gT/(πR²p).

Multiplication by −8μp/R² brings the pressure to one side:

p dp/dx = −8μnR_gT/(πR⁴).

The left side is half the derivative of p². At fixed temperature the viscosity of a dilute gas is nearly independent of pressure, so the right side is constant. Multiplying by 2 and integrating from 0 to L yields

p₁² − p₂² = S, S = 16μLR_gTn/(πR⁴).

One power of p comes from integrating the gradient and the other from the density. Stopping the integration at x gives the pressure along the line:

p(x)² = p₂² + S(1 − x/L).

**When the ratio is large**

Solving for the bubbler pressure gives

p₁ = √(p₂² + S), p₁/p₂ = √(1 + S/p₂²).

The ratio is large when p₂ is much smaller than √S. A large S needs enough flow through a sufficiently long or narrow line. Length alone does not guarantee it.

Nor are the squares by themselves the cause of a large ratio. Suppose a line had a constant conductance C, so that n = C(p₁ − p₂). Then p₁/p₂ = 1 + n/(Cp₂), which also grows without limit as p₂ falls at fixed n. What the squared law adds is a particular size and a particular response. Differentiating p₁² = p₂² + S at fixed S gives

2p₁ dp₁ = 2p₂ dp₂, so dp₁/dp₂ = p₂/p₁.

When the ratio is large, the bubbler hardly notices a small change in reactor pressure. For constant conductance the derivative would be 1.

There are two simple limits. For p₂ ≪ √S, expanding the square root gives

p₁ ≈ √S + p₂²/(2√S).

The bubbler pressure then stays near √S, which grows as the square root of the flow. In the opposite limit, p₂ ≫ √S,

p₁ − p₂ ≈ S/(2p₂).

The pressure difference is now small compared with p₂ and proportional to flow, as for a liquid in a pipe.

Does compressibility raise the bubbler pressure? That depends on the comparison. If the density is frozen at its reactor-end value, the factor p in p dp/dx is replaced by p₂, and

p₁ = p₂ + S/(2p₂).

If it is frozen at its bubbler-end value, p₁(p₁ − p₂) = S/2, whose positive root is

p₁ = [p₂ + √(p₂² + 2S)]/2.

The first estimate is too high because it treats all the gas as thin and fast. The second is too low because it treats all the gas as dense and slow.

**A worked delivery line**

Take nitrogen, with a rough viscosity of 21 µPa s, in a line of 4 mm bore and 2 m length at 373 K. The reactor end is at 1 Torr. The carrier flow is 50 sccm, meaning 50 cm³ per minute referred to 273.15 K and one atmosphere. The ideal gas law turns this into n = 3.718 × 10⁻⁵ mol/s. In SI units,

S = 16(21 × 10⁻⁶)(2)(8.314)(373)(3.718 × 10⁻⁵)/[π(2 × 10⁻³)⁴]
= 1.54 × 10⁶ Pa².

This equals 86.72 Torr², so √S = 9.31 Torr and

p₁ = √(1² + 86.72) = 9.37 Torr (1249 Pa).

The bubbler is at 9.4 times the reactor pressure. At mid-line the pressure is √(1 + 43.36) = 6.66 Torr. With a tenth of the length still to go it is √(1 + 8.672) = 3.11 Torr. Thus the last tenth of the line takes 2.11 Torr of the total 8.37 Torr drop, about a quarter.

Now halve the reactor pressure to 0.5 Torr, holding flow, temperature and line fixed. The bubbler pressure falls by only 0.04 Torr. A line of constant conductance would have passed on the full 0.5 Torr.

The frozen-density estimates show how much the varying density matters. Reactor-end density gives 1 + 86.72/2 = 44.4 Torr, and bubbler-end density gives 7.1 Torr. The squared law lies between them.

For a line of 10 mm bore and 0.5 m length, with the same flow, temperature and reactor pressure, S is multiplied by (0.5/2)(4/10)⁴ = 0.0064. It becomes 0.555 Torr², and p₁ is only 1.25 Torr. The same law now gives a ratio close to one.

**What this does to the precursor dose**

Suppose the gas leaves the bubbler saturated with precursor of vapour pressure p_v. The vapour mole fraction is then p_v/p₁. If n_c is the carrier flow and n_v the vapour flow,

n_v/(n_c + n_v) = p_v/p₁.

Multiplying out gives n_vp₁ = n_cp_v + n_vp_v, and hence

n_v = n_c p_v/(p₁ − p_v).

The pressure in this formula is the one above the liquid, where the vapour is picked up. With a rough vapour pressure of 0.3 Torr,

n_v = 50 × 0.3/(9.366 − 0.3) = 1.65 sccm.

Inserting the reactor pressure instead would give 50 × 0.3/0.7 = 21.4 sccm, too large by a factor of 13.

More carrier also brings less extra precursor than one might expect. When p₂² ≪ S and p_v ≪ p₁, p₁ grows as √n_c, so n_v ≈ n_cp_v/p₁ also grows as √n_c. In the example, a quarter of the carrier flow gives p₁ = √(1 + 86.72/4) = 4.76 Torr. The precursor flow is then 12.5 × 0.3/4.46 = 0.84 sccm, about half its former value rather than a quarter.

**How far the simple law can be trusted here**

Let M be the molar mass, 28 g/mol for nitrogen, and G = nM/(πR²) the mass flow per unit area. The Reynolds number 2RG/μ is 15.8, well within the laminar range. The mean speed at the exit is nR_gT/(πR²p₂) = 69 m/s, which is 0.175 of the speed of sound.

*Slip at the wall.* At low pressure the gas next to the wall moves. For diffusely reflecting walls, a standard estimate of its speed is v(R) = −λ(dv/dr) at r = R, with mean free path λ = (μ/p)√(πR_gT/2M). The earlier expression for dv/dr gives v(R) = −(λR/2μ)dp/dx. This adds to the whole profile, so

u = −(R²/8μ)(1 + 4λ/R) dp/dx.

Since λp is constant, the flow equation becomes (p + 4λp/R)dp/dx = −S/(2L). Integrating and writing b = 8λp/R gives

p₁² − p₂² + b(p₁ − p₂) = S.

At the exit λ is 0.0164 of the bore, so b = 16 × 0.0164 × 1 Torr = 0.26 Torr. Solving the quadratic lowers p₁ by 1.2%. The coefficient 1 in front of λ is the elementary estimate; the BGK kinetic model gives about 1.14 with this definition of λ, which would make the shift 1.4%.

*Inertia.* The gas also has to be accelerated towards the exit. Its momentum flow per unit area is βGu, where β is the mean of v² divided by u². With v = 2u(1 − r²/R²), the average gives β = 4/3. Assuming that this profile persists, the force balance is

d(βGu)/dx = −dp/dx − 8μu/R².

Put u = GR_gT/(Mp) and define a = G²R_gT/M. Then d(βGu)/dx = −(βa/p²)dp/dx. Multiplying the balance by p and collecting terms gives

(p − βa/p) dp/dx = −S/(2L),

p₁² − p₂² = S + 2βa ln(p₁/p₂).

For this line p₁ rises by 0.15%. The bracket vanishes at p = √(βa) = 0.24 Torr, where the predicted gradient diverges. In this model the flow is then choked: pumping the chamber below that value no longer lowers the pressure at the line's exit. Within the model the formal limit p₂ → 0 is therefore not reached inside the line, although the bubbler pressure remains close to √S. The value 0.24 Torr is only a rough guide, because the assumptions fail there. The friction gradient alone changes p over a distance 2Lp²/S of only 1.3R, λ is 0.07 of the bore, and the cooling bound derived below reaches T/(3.5β), about 80 K. Allowing for slip in the profile already moves the point to 0.21 Torr.

*Cooling.* For a parabolic profile the kinetic energy carried per unit mass is u². If the wall supplied no heat, the mean gas temperature at the exit would fall by about u²/c_p, with c_p = 3.5R_g/M. This is 4.6 K, or 1.2% of T, and the fast flow is confined to the end of the line.

*Vapour in the line.* Take a heavy precursor of 350 g/mol with a gas viscosity of 9 µPa s, both rough values. Its presence raises the total flow to n_c/(1 − p_v/p₁) but lowers the viscosity. Wilke's semi-empirical mixing rule, used here as an estimate, reads

μ_mix = Σᵢ xᵢμᵢ/(Σⱼ xⱼφᵢⱼ),

φᵢⱼ = [1 + (μᵢ/μⱼ)^½(Mⱼ/Mᵢ)^¼]²/√[8(1 + Mᵢ/Mⱼ)],

where xᵢ are mole fractions. Solving for p₁ and the composition together gives a vapour fraction of 0.033 and a viscosity of 19.4 µPa s. The viscosity change outweighs the added flow, and p₁ falls by 2.3%. The size depends on the mixing rule: the first Chapman–Enskog approximation for hard spheres with the same pure-gas viscosities gives 19.2 µPa s and a fall of about 2.8%.

*A valve.* Represent an open valve at the bubbler end by a straight bore 2 mm wide and 10 mm long. For resistances in series the squared differences add, because the intermediate p² cancels. The valve adds (0.01/2)(4/2)⁴ = 0.08 of S, which raises p₁ by 3.9%.

These percentages are relative to 9.37 Torr. When all four effects, slip, inertia, vapour and valve, are included in the local force balance and it is integrated numerically, with the composition iterated, p₁ is 9.44 Torr, 0.8% above the simple result. This closeness comes from cancellation between larger shifts of opposite sign. The precursor flow becomes 1.64 sccm. The balance leaves out the pressure losses where the gas enters and leaves the narrow valve bore. A rough estimate is that they raise p₁ by a further 0.5 to 1%, so the 0.8% should not be read as the accuracy of the simple law.

**Beside a real delivery system**

A reactor pressure near 1 Torr, a carrier flow of tens of sccm and a line a few millimetres wide are plausible rough values for atomic layer deposition. A vapour pressure of a few tenths of a Torr is plausible for a heated, heavy metal-organic precursor. Real lines also contain bends, fittings and valve seats, which the straight bore above represents only crudely. The effective bore matters most: for p₂ ≪ √S, p₁ varies as 1/R², so a bore 10% narrower along the whole line raises p₁ by about 23%. Incomplete saturation would lower the precursor flow below the value given here.

Pulsed operation can break the steady-state assumption. The gas space of volume V at bubbler temperature T_b holds pV/(R_gT_b) moles. Neglecting storage in the line, its pressure obeys

(V/R_gT_b) dp/dt = n[1 − (p² − p₂²)/S].

For a small disturbance, p = p₁ + δ, the steady terms cancel and p² contributes 2p₁δ. Hence

dδ/dt = −δ/τ, τ = VS/(2p₁nR_gT_b).

With V = 300 cm³ and T_b = 333 K, τ is 1.8 s. If the gas space starts far from its steady pressure and the carrier is switched on for much less than this, the pressure does not have time to settle. With continuous carrier flow and an unchanged flow path, the steady result applies after several such times.

Numerical values quoted here were computed with a short program.
